# Density cutoff for Gaussian augmentation functions in ultrasoft pseudopotentials: verification in Python

```python
"""Density cutoff for Gaussian augmentation functions.

Density: rho(r) = A r^L exp(-a r^2) Y_LM, with A = 1 in atomic units.
Transform under test: rho(G) = 4 pi (-i)^L Y_LM(G/|G|) q_L(G),
  q_L(G) = sqrt(pi) G^L exp(-G^2/4a) / (2^(L+2) a^(L+3/2)).
Self-energy under test: E_L = pi Gamma(L+1/2) / (2a)^(L+5/2).
Fraction of E_L lost beyond |G| = Gc, with x = Gc^2/(2a):
  eta_L = erfc(sqrt x) + exp(-x) sum_{k=1..L} x^(k-1/2)/Gamma(k+1/2).
The cutoff energy Gc^2/2 = a x follows from eta_L = 1e-5.
Atomic units (hbar = m = e = 1): lengths in bohr (a0), energies in hartree.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq
from scipy.special import erfc, eval_legendre, gamma, spherical_jn

TARGET = 1e-5
L_VALUES = range(5)
NODES, WEIGHTS = np.polynomial.legendre.leggauss(160)


def interval(lower, upper):
    """Gauss-Legendre points and weights on [lower, upper]."""
    half = 0.5 * (upper - lower)
    return lower + half * (NODES + 1), half * WEIGHTS


def radial(L, a, r):
    return r**L * np.exp(-a * r**2)


def transform_formula(L, a, G):
    return (np.sqrt(np.pi) * G**L * np.exp(-G**2 / (4 * a))
            / (2**(L + 2) * a**(L + 1.5)))


def transform_quadrature(L, a, G):
    r, w = interval(0.0, 7 / np.sqrt(a))
    bessel = spherical_jn(L, np.outer(np.atleast_1d(G), r))
    return bessel @ (w * r**2 * radial(L, a, r))


def energy_formula(L, a):
    return np.pi * gamma(L + 0.5) / (2 * a)**(L + 2.5)


def energy_real_space(L, a):
    """Coulomb double integral with the kernel r_<^L / r_>^(L+1)."""
    r, w = interval(0.0, 7 / np.sqrt(a))
    t, wt = interval(0.0, 1.0)
    s = np.outer(r, t)
    inner = r * ((s**(L + 2) * radial(L, a, s)) @ wt)
    outer = np.sum(w * r**(1.0 - L) * radial(L, a, r) * inner)
    return 4 * np.pi / (2 * L + 1) * outer


def lost_terms(L, x):
    return [erfc(np.sqrt(x))] + [np.exp(-x) * x**(k - 0.5) / gamma(k + 0.5)
                                 for k in range(1, L + 1)]


def lost_fraction(L, x):
    return sum(lost_terms(L, x))


def harmonic_m0(L, cosine):
    return np.sqrt((2 * L + 1) / (4 * np.pi)) * eval_legendre(L, cosine)


x_cut = np.array([brentq(lambda x: lost_fraction(L, x) - TARGET, 1, 60,
                         xtol=1e-13) for L in L_VALUES])
assert np.all(np.diff(x_cut) > 0)

a_model = 4.0          # a0^-2
wave_cutoff = 15.0     # hartree
cell_edge = 12.0       # a0
dense_x = 4 * wave_cutoff / a_model

# Transform, self-energy and lost fraction, for two Gaussian exponents.
for a in (1.5, a_model):
    for L in L_VALUES:
        G_cut = np.sqrt(2 * a * x_cut[L])
        G, w = interval(0.0, G_cut)
        q_num = transform_quadrature(L, a, G)
        q_ana = transform_formula(L, a, G)
        assert np.max(abs(q_num - q_ana)) < 1e-11 * np.max(q_ana)
        e_real = energy_real_space(L, a)
        assert abs(e_real / energy_formula(L, a) - 1) < 1e-10
        lost = 1 - 4 * np.sum(w * q_num**2) / e_real
        assert abs(lost - TARGET) < 1e-9
        G, w = interval(0.0, np.sqrt(2 * a * dense_x))
        lost = 1 - 4 * np.sum(w * transform_quadrature(L, a, G)**2) / e_real
        assert abs(lost - lost_fraction(L, dense_x)) < 1e-9

# Phase and angular factor from a three-dimensional Fourier sum.
step = 0.2
axis = (np.arange(32) - 15.5) * step
X, Y, Z = np.meshgrid(axis, axis, axis, indexing="ij")
R = np.sqrt(X**2 + Y**2 + Z**2)
G_vec = np.array([1.3, -2.1, 2.7])
G_len = np.linalg.norm(G_vec)
wave = np.exp(-1j * (G_vec[0] * X + G_vec[1] * Y + G_vec[2] * Z))
for L in L_VALUES:
    density = radial(L, a_model, R) * harmonic_m0(L, Z / R)
    direct = step**3 * np.sum(density * wave)
    derived = (4 * np.pi * (-1j)**L * harmonic_m0(L, G_vec[2] / G_len)
               * transform_formula(L, a_model, G_len))
    assert abs(direct - derived) < 1e-11

# A density mixing all L: no cross terms, largest-L cutoff is sufficient.
mu, w_mu = np.polynomial.legendre.leggauss(24)
mix = [a_model**(L / 2) for L in L_VALUES]


def mixed_energy(lower, upper):
    G, w = interval(lower, upper)
    rho = sum(mix[L] * 4 * np.pi * (-1j)**L
              * np.outer(transform_quadrature(L, a_model, G),
                         harmonic_m0(L, mu)) for L in L_VALUES)
    # (1/2) (2 pi)^-3 * 4 pi * (2 pi from the azimuth) = 1/(2 pi)
    return np.sum(w * (abs(rho)**2 @ w_mu)) / (2 * np.pi)


G_top = np.sqrt(2 * a_model * x_cut[-1])
G_far = np.sqrt(2 * a_model * 60)
tail_mix = mixed_energy(G_top, G_far)
total_mix = mixed_energy(0.0, G_top) + tail_mix
parts = np.array([mix[L]**2 * energy_real_space(L, a_model)
                  for L in L_VALUES])
etas = np.array([lost_fraction(L, x_cut[-1]) for L in L_VALUES])
assert abs(total_mix / parts.sum() - 1) < 1e-9
mixed_lost = tail_mix / total_mix
assert abs(mixed_lost / (parts @ etas / parts.sum()) - 1) < 1e-5
assert mixed_lost < TARGET

# Periodic cubic cell: explicit sum over nonzero G, averaged over M.
n_max = 34
n = np.arange(-n_max, n_max + 1)
n2 = (n[:, None, None]**2 + n[None, :, None]**2 + n[None, None, :]**2).ravel()
counts = np.bincount(n2[n2 <= n_max**2], minlength=n_max**2 + 1)
shell = np.arange(1, n_max**2 + 1)
G_shell = 2 * np.pi / cell_edge * np.sqrt(shell)
cell_energy, cell_lost, cell_cutoff = [], [], []
for L in L_VALUES:
    terms = (8 * np.pi**2 / cell_edge**3 * counts[1:]
             * transform_formula(L, a_model, G_shell)**2 / G_shell**2)
    total = terms.sum()
    tail = terms[G_shell**2 > 2 * a_model * x_cut[L]].sum()
    # Discrete shells make the tail differ slightly from the integral.
    assert abs(tail / (TARGET * energy_formula(L, a_model)) - 1) < 0.10
    beyond = np.append(np.cumsum(terms[::-1])[::-1][1:], 0.0)
    first = np.argmax(beyond <= TARGET * total)
    cell_energy.append(total)
    cell_lost.append(tail / total)
    cell_cutoff.append(0.5 * G_shell[first]**2)

hartree_eV = (constants.value("Hartree energy") / constants.e)
print(f"Gaussian exponent a = {a_model:.1f} a0^-2")
print(f"wavefunction cutoff = {wave_cutoff:.1f} hartree")
print(f"four times that cutoff = {4 * wave_cutoff:.1f} hartree")
print(f"cubic cell edge = {cell_edge:.1f} a0")
print(f"allowed lost fraction = {TARGET:.0e}")
for L in L_VALUES:
    G_cut = np.sqrt(2 * a_model * x_cut[L])
    E_cut = a_model * x_cut[L]
    G_grid = np.linspace(0, G_cut, 4001)
    peak = np.max(transform_quadrature(L, a_model, G_grid))
    ratio = transform_quadrature(L, a_model, G_cut)[0] / peak
    print(f"L={L}: x_L = {x_cut[L]:.4f}, Gc = {G_cut:.3f} a0^-1")
    print(f"  cutoff = {E_cut:.2f} hartree = {E_cut * hartree_eV:.0f} eV")
    print(f"  isolated self-energy = {energy_formula(L, a_model):.6e} hartree")
    print(f"  q_L(Gc)/max q_L = {ratio:.5f}")
    print(f"  lost at 4 x wave cutoff = {lost_fraction(L, dense_x):.3e}")
    print(f"  cell self-energy = {cell_energy[L]:.6e} hartree")
    print(f"  cell lost fraction at isolated cutoff = {cell_lost[L]:.3e}")
    print(f"  cutoff from cell sum = {cell_cutoff[L]:.2f} hartree")
for k, term in enumerate(lost_terms(2, x_cut[2])):
    print(f"L=2 lost fraction, term k={k}: {term:.4e}")
print(f"mixed L=0..4 lost fraction at L=4 cutoff = {mixed_lost:.3e}")
print("PASS")
```

Printed output:

```
Gaussian exponent a = 4.0 a0^-2
wavefunction cutoff = 15.0 hartree
four times that cutoff = 60.0 hartree
cubic cell edge = 12.0 a0
allowed lost fraction = 1e-05
L=0: x_L = 9.7557, Gc = 8.834 a0^-1
  cutoff = 39.02 hartree = 1062 eV
  isolated self-energy = 3.076096e-02 hartree
  q_L(Gc)/max q_L = 0.00761
  lost at 4 x wave cutoff = 4.320e-08
  cell self-energy = 2.622070e-02 hartree
  cell lost fraction at isolated cutoff = 1.215e-05
  cutoff from cell sum = 39.75 hartree
L=1: x_L = 12.9509, Gc = 10.179 a0^-1
  cutoff = 51.80 hartree = 1410 eV
  isolated self-energy = 1.922560e-03 hartree
  q_L(Gc)/max q_L = 0.00914
  lost at 4 x wave cutoff = 1.380e-06
  cell self-energy = 1.920369e-03 hartree
  cell lost fraction at isolated cutoff = 9.849e-06
  cutoff from cell sum = 51.68 hartree
L=2: x_L = 15.4281, Gc = 11.110 a0^-1
  cutoff = 61.71 hartree = 1679 eV
  isolated self-energy = 3.604800e-04 hartree
  q_L(Gc)/max q_L = 0.00936
  lost at 4 x wave cutoff = 1.475e-05
  cell self-energy = 3.604800e-04 hartree
  cell lost fraction at isolated cutoff = 9.822e-06
  cutoff from cell sum = 61.69 hartree
L=3: x_L = 17.6293, Gc = 11.876 a0^-1
  cutoff = 70.52 hartree = 1919 eV
  isolated self-energy = 1.126500e-04 hartree
  q_L(Gc)/max q_L = 0.00948
  lost at 4 x wave cutoff = 9.496e-05
  cell self-energy = 1.126500e-04 hartree
  cell lost fraction at isolated cutoff = 9.967e-06
  cutoff from cell sum = 70.46 hartree
L=4: x_L = 19.6703, Gc = 12.544 a0^-1
  cutoff = 78.68 hartree = 2141 eV
  isolated self-energy = 4.928437e-05 hartree
  q_L(Gc)/max q_L = 0.00957
  lost at 4 x wave cutoff = 4.387e-04
  cell self-energy = 4.928437e-05 hartree
  cell lost fraction at isolated cutoff = 1.006e-05
  cutoff from cell sum = 78.68 hartree
L=2 lost fraction, term k=0: 2.7787e-08
L=2 lost fraction, term k=1: 8.8364e-07
L=2 lost fraction, term k=2: 9.0886e-06
mixed L=0..4 lost fraction at L=4 cutoff = 2.180e-06
PASS
```
